# Fitting ion-assisted etch yields without reciprocal bias toward weak signals: a program that tests the result

```python
"""
Result under test: the ion-assisted etch yield obeys
    Y = Y0 + A R/(R + K),  A = Ys - Y0,  K = nu Ys/s,
and, for equal errors in Y, nonlinear least squares recovers Ys and s, while
an unweighted line through 1/(Y - Y0) against 1/R overweights low yields.
R: neutral/ion flux ratio; Y: atoms removed per ion; Y0: yield at R = 0;
Ys: yield at full coverage; s: sticking probability on bare sites;
nu: neutrals carried away per chemically removed atom; excess = Y - Y0.
Material: germanium, chlorine atoms, argon ions; rough round parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

# ---------- inputs (rough, round) ----------
Ys, Y0, s, nu = 1.5, 0.2, 0.3, 2.0
ion_energy, threshold_energy = 100.0, 20.0        # eV
ion_flux = 1e15                                   # 1/(cm2 s)
etch_time = 60.0                                  # s
depth_error = 0.4                                 # nm, standard deviation
lattice = 0.566                                   # nm, germanium
temperature = 300.0                               # K
R = 2.0 ** np.arange(8)
A, K = Ys - Y0, nu * Ys / s
density = 8 / (lattice * 1e-7) ** 3               # atoms/cm3, diamond lattice
sites = 2 / (lattice * 1e-7) ** 2                 # sites/cm2, (100) face
nm_per_yield = ion_flux * etch_time / density * 1e7
sigma = depth_error / nm_per_yield
half_width = np.sqrt(3) * sigma                   # rectangular noise


def law(log_parameters, ratio):
    amplitude, half_ratio = np.exp(log_parameters)
    return amplitude * ratio / (ratio + half_ratio)


def nonlinear_fit(excess, ratio):
    """Levenberg-Marquardt for many data sets at once; returns ln A, ln K."""
    u = np.atleast_2d(excess)
    x, q = 1 / ratio, u ** 2
    # start: reciprocal line with weights u**4, written without division by u
    s0, s1, s2 = [(q * q * x ** k).sum(1) for k in range(3)]
    t0, t1 = (q * u).sum(1), (q * u * x).sum(1)
    det = s0 * s2 - s1 ** 2
    a = np.maximum((s2 * t0 - s1 * t1) / det, 1e-3)
    b = np.maximum((s0 * t1 - s1 * t0) / det, 1e-3)
    p = np.column_stack([-np.log(a), np.log(b / a)])

    def evaluate(p):
        theta = ratio / (ratio + np.exp(p[:, 1:2]))
        f = np.exp(p[:, 0:1]) * theta
        return f, theta, ((u - f) ** 2).sum(1)

    damping = np.full(len(u), 1e-3)
    f, theta, cost = evaluate(p)
    for _ in range(80):
        j1, r = -f * (1 - theta), u - f
        h00, h01, h11 = (f * f).sum(1), (f * j1).sum(1), (j1 * j1).sum(1)
        g0, g1 = (f * r).sum(1), (j1 * r).sum(1)
        d0, d1 = h00 * (1 + damping), h11 * (1 + damping)
        det = d0 * d1 - h01 ** 2
        step = np.column_stack([d1 * g0 - h01 * g1, d0 * g1 - h01 * g0])
        step = np.clip(step / det[:, None], -2, 2)
        trial_cost = evaluate(p + step)[2]
        good = trial_cost <= cost
        p = np.where(good[:, None], p + step, p)
        damping = np.where(good, damping / 10, damping * 10)
        damping = np.clip(damping, 1e-12, 1e12)
        f, theta, cost = evaluate(p)
        if np.abs(step).max() < 1e-10:
            break
    gradient = np.column_stack([(f * (u - f)).sum(1),
                                (-f * (1 - theta) * (u - f)).sum(1)])
    assert np.abs(gradient).max() < 1e-6
    return p


design = np.column_stack([np.ones(len(R)), 1 / R])
line_solver = np.linalg.pinv(design)


def reciprocal_line(excess):
    """Unweighted straight line; returns intercept and slope."""
    return (1 / np.atleast_2d(excess)) @ line_solver.T


def from_log(p, base=Y0):
    full = np.exp(p[:, 0]) + base
    return full, nu * full / np.exp(p[:, 1])


def from_line(line, base=Y0):
    return 1 / line[:, 0] + base, nu * (1 + base * line[:, 0]) / line[:, 1]


# ---------- steady law and transient from the rate equations ----------
truth = np.log([A, K])
clean = law(truth, R)
transient_loss = []
for ratio, steady_excess in zip(R, clean):
    def rates(t, state, ratio=ratio):
        cover = state[0]
        gain = s * ratio * ion_flux * (1 - cover)
        loss = nu * Ys * cover * ion_flux
        return [(gain - loss) / sites, Y0 * (1 - cover) + Ys * cover]
    run = solve_ivp(rates, (0, etch_time), [0.0, 0.0], method="Radau",
                    rtol=1e-8, atol=1e-10)
    final_yield = rates(0, run.y[:, -1])[1]
    assert abs(final_yield - Y0 - steady_excess) < 1e-6
    mean_excess = run.y[1, -1] / etch_time - Y0
    tau = sites / (ion_flux * (s * ratio + nu * Ys))
    predicted = steady_excess * (
        1 - tau / etch_time * (1 - np.exp(-etch_time / tau)))
    assert abs(mean_excess - predicted) < 2e-6
    transient_loss.append(steady_excess - mean_excess)
transient_loss = max(transient_loss)

# ---------- derivatives and first-order sensitivities ----------
step = 1e-5
jacobian = np.column_stack([
    (law(truth + step * e, R) - law(truth - step * e, R)) / (2 * step)
    for e in np.eye(2)])
theta = R / (R + K)
assert np.allclose(jacobian, np.column_stack([clean, -clean * (1 - theta)]),
                   atol=1e-8)


def log_from_line(excess):
    line = reciprocal_line(excess)
    return np.column_stack([-np.log(line[:, 0]),
                            np.log(line[:, 1] / line[:, 0])])


bump = 1e-4 * np.eye(len(R))
sens_nonlinear = ((nonlinear_fit(clean + bump, R)
                   - nonlinear_fit(clean - bump, R)) / 2e-4).T
sens_line = ((log_from_line(clean + bump)
              - log_from_line(clean - bump)) / 2e-4).T
assert np.allclose(sens_nonlinear, np.linalg.pinv(jacobian), atol=2e-3)
assert np.allclose(sens_line @ jacobian, np.eye(2), atol=2e-3)
information = jacobian.T @ jacobian
cov_nonlinear = sigma ** 2 * np.linalg.inv(information)
cov_line = sigma ** 2 * sens_line @ sens_line.T
assert np.linalg.eigvalsh(cov_line - cov_nonlinear).min() > -1e-6
to_log_s = np.array([A / Ys, -1.0])
error_Ys = A * np.sqrt(cov_nonlinear[0, 0])
error_s = s * np.sqrt(to_log_s @ cov_nonlinear @ to_log_s)


def lowest_share(row):
    return row[0] ** 2 / (row ** 2).sum()


shares = [lowest_share(v) for v in (
    sens_line[0], sens_nonlinear[0],
    to_log_s @ sens_line, to_log_s @ sens_nonlinear)]
assert shares[0] > shares[1] and shares[2] > shares[3]

# noise proportional to excess squared: the unweighted line becomes optimal
noise = 0.03 * clean ** 2
optimal = np.linalg.inv(jacobian.T @ (jacobian / noise[:, None] ** 2))
line_case = (sens_line * noise ** 2) @ sens_line.T
plain_case = (sens_nonlinear * noise ** 2) @ sens_nonlinear.T
assert np.allclose(line_case, optimal, rtol=5e-3, atol=1e-7)
reverse_ratio = np.sqrt((to_log_s @ plain_case @ to_log_s)
                        / (to_log_s @ line_case @ to_log_s))
assert reverse_ratio > 1

# ---------- one synthetic data set, fitted by three roads ----------
rng = np.random.default_rng(11)
data = clean + rng.uniform(-half_width, half_width, len(R))
fit = nonlinear_fit(data, R)
K_grid = np.geomspace(0.1, 1000, 40001)
shape = R / (R + K_grid[:, None])
best_A = (shape @ data) / (shape ** 2).sum(1)
residual = ((data - best_A[:, None] * shape) ** 2).sum(1)
minima = np.sum((residual[1:-1] < residual[:-2])
                & (residual[1:-1] < residual[2:]))
assert minima == 1
assert abs(np.log(K_grid[residual.argmin()]) - fit[0, 1]) < 5e-4

model_values = data.copy()
for passes in range(1, 501):
    root = np.sqrt(data * model_values ** 3)
    line = np.linalg.lstsq(design * root[:, None], root / data, rcond=None)[0]
    updated = 1 / (design @ line)
    change = np.abs(updated - model_values).max()
    model_values = updated
    if change < 1e-12:
        break
reweighted = np.array([[-np.log(line[0]), np.log(line[1] / line[0])]])
assert np.allclose(reweighted, fit, atol=1e-6)

# ---------- lowest point one standard deviation low, others exact ----------
one_low = clean.copy()
one_low[0] -= sigma
low_fit = [v[0] for v in from_log(nonlinear_fit(one_low, R))]
low_line = [v[0] for v in from_line(reciprocal_line(one_low))]
assert abs(low_line[0] - Ys) > 5 * abs(low_fit[0] - Ys)
assert abs(low_line[1] - s) > abs(low_fit[1] - s)

# ---------- many experiments ----------
trials = 40000
many = clean + rng.uniform(-half_width, half_width, (trials, len(R)))
many_log = nonlinear_fit(many, R)
many_lines = reciprocal_line(many)
mean_inverse = np.arctanh(half_width / clean) / half_width
var_inverse = 1 / (clean ** 2 - half_width ** 2) - mean_inverse ** 2
line_mean = line_solver @ mean_inverse
line_std = np.sqrt(line_solver ** 2 @ var_inverse)
assert np.all(np.abs(many_lines.mean(0) - line_mean)
              < 5 * line_std / np.sqrt(trials))
assert np.allclose(many_lines.std(0), line_std, rtol=0.03)
# 6 percent allows for the curvature left out of the first-order covariance
assert np.allclose(many_log.std(0), np.sqrt(np.diag(cov_nonlinear)), rtol=0.06)
bands_fit = [np.percentile(v, [16, 50, 84]) for v in from_log(many_log)]
bands_line = [np.percentile(v, [16, 50, 84]) for v in from_line(many_lines)]
for wide, narrow, true_value in zip(bands_line, bands_fit, (Ys, s)):
    assert wide[2] - wide[0] > narrow[2] - narrow[0]
    assert abs(narrow[1] / true_value - 1) < 0.02

# ---------- neglected effects, by refitting noise-free data ----------


def refit(excess, ratio=R, base=Y0):
    return [v[0] for v in from_log(nonlinear_fit(excess, ratio), base)]


# spontaneous etching adds probability * R/nu to the yield; the chlorine it
# uses is taken to leave the coverage unchanged
small = 1e-5
slope_Ys = (refit(clean + small * R / nu)[0] - Ys) / small
tolerable = error_Ys / abs(slope_Ys)
check = abs(refit(clean + tolerable * R / nu)[0] - Ys)
assert abs(check / error_Ys - 1) < 0.15
spontaneous = refit(clean + 1e-3 * R / nu)
wrong_base = refit(clean - sigma, base=Y0 + sigma)
neutral_error = refit(clean, 1.1 * R)
ion_error = refit(clean / 1.1, R / 1.1, Y0 / 1.1)
assert abs(neutral_error[1] - s / 1.1) < 1e-6
assert abs(neutral_error[0] - Ys) < 1e-6
assert abs(ion_error[1] - s) < 1e-6
assert abs(ion_error[0] - Ys / 1.1) < 1e-6
energy_shift = Ys * ((np.sqrt(ion_energy + 1) - np.sqrt(threshold_energy))
                     / (np.sqrt(ion_energy) - np.sqrt(threshold_energy)) - 1)
chlorine_mass = 35.45 * const.atomic_mass
pressure = (R[-1] * ion_flux * 1e4 * np.sqrt(
    2 * np.pi * chlorine_mass * const.k * temperature) / const.torr * 1e3)

# ---------- output ----------
print(f"inputs: Ys={Ys}, Y0={Y0}, s={s}, nu={nu} (dimensionless)")
print(f"ion energy {ion_energy:.0f} eV, temperature {temperature:.0f} K")
print(f"ion flux {ion_flux:.1e} 1/(cm2 s), etch time {etch_time:.0f} s")
print(f"Ge lattice constant {lattice} nm, density {density:.3e} 1/cm3")
print(f"A={A:.3f}, half-rise flux ratio K={K:.3f}")
print(f"saturated etch rate {Ys*nm_per_yield*60/etch_time:.2f} nm/min")
print(f"depth error {depth_error} nm, yield error sigma {sigma:.4f}")
print(f"noise half-width {half_width:.4f}")
print(f"Cl pressure equivalent at largest R: {pressure:.3f} mTorr")
print("R | true Y | measured Y | measured excess | 1/excess")
for ratio, exact, seen in zip(R, clean, data):
    print(f"{ratio:5.0f} {exact+Y0:8.4f} {seen+Y0:8.4f} "
          f"{seen:8.4f} {1/seen:8.4f}")
for name, pair in (("nonlinear", from_log(fit)),
                   ("unweighted line", from_line(reciprocal_line(data)))):
    print(f"data set, {name}: Ys={pair[0][0]:.4f}, s={pair[1][0]:.4f}")
print(f"data set, nonlinear: A={np.exp(fit[0,0]):.4f}, "
      f"K={np.exp(fit[0,1]):.4f}")
print(f"reweighted line: Ys={from_log(reweighted)[0][0]:.4f}, "
      f"s={from_log(reweighted)[1][0]:.4f}, passes={passes}")
print(f"first-order standard errors: Ys {error_Ys:.4f}, s {error_s:.4f}")
span = clean[-1] / clean[0]
print(f"true excess, lowest {clean[0]:.4f}, highest {clean[-1]:.4f}")
print(f"overweight factor, equal errors {span**4:.0f}")
print(f"overweight factor, equal relative errors {span**2:.1f}")
print(f"lowest point, std of 1/excess: exact {np.sqrt(var_inverse[0]):.3f}, "
      f"first order {sigma/clean[0]**2:.3f}")
print(f"lowest point share of Ys variance: line {100*shares[0]:.2f} %, "
      f"nonlinear {100*shares[1]:.4f} %")
print(f"lowest point share of s variance: line {100*shares[2]:.2f} %, "
      f"nonlinear {100*shares[3]:.2f} %")
print(f"lowest point 1 sigma low, nonlinear: Ys={low_fit[0]:.4f}, "
      f"s={low_fit[1]:.4f}")
print(f"lowest point 1 sigma low, line: Ys={low_line[0]:.4f}, "
      f"s={low_line[1]:.4f}")
print(f"simulated experiments: {trials}; 16, 50, 84 percentiles follow")
for name, bands in (("nonlinear", bands_fit), ("line", bands_line)):
    for symbol, band in zip(("Ys", "s"), bands):
        print(f"{name} {symbol}: " + ", ".join(f"{v:.4f}" for v in band))
print(f"line intercept: true {1/A:.4f}, mean {line_mean[0]:.4f}, "
      f"std {line_std[0]:.4f}")
print(f"line slope: true {K/A:.4f}, mean {line_mean[1]:.4f}, "
      f"std {line_std[1]:.4f}")
print(f"nonpositive intercepts: {np.sum(many_lines[:, 0] <= 0)}")
print(f"errors ~ excess^2: s error, nonlinear/line = {reverse_ratio:.2f}")
print(f"largest yield loss from coverage transient {transient_loss:.5f}")
print(f"spontaneous probability 0.001, fixed coverage: Ys={spontaneous[0]:.4f}, "
      f"s={spontaneous[1]:.4f}")
print(f"probability shifting Ys by one standard error {tolerable:.2e}")
print(f"Y0 one sigma too high: Ys={wrong_base[0]:.4f}, s={wrong_base[1]:.4f}")
print(f"neutral flux read 10 % high: Ys={neutral_error[0]:.4f}, "
      f"s={neutral_error[1]:.4f}")
print(f"ion flux read 10 % high: Ys={ion_error[0]:.4f}, s={ion_error[1]:.4f}")
print(f"ion energy drift +1 eV (threshold {threshold_energy:.0f} eV): "
      f"Ys shift {energy_shift:.4f}")
print("finished without a failed check")
```

It prints:

```
inputs: Ys=1.5, Y0=0.2, s=0.3, nu=2.0 (dimensionless)
ion energy 100 eV, temperature 300 K
ion flux 1.0e+15 1/(cm2 s), etch time 60 s
Ge lattice constant 0.566 nm, density 4.412e+22 1/cm3
A=1.300, half-rise flux ratio K=10.000
saturated etch rate 20.40 nm/min
depth error 0.4 nm, yield error sigma 0.0294
noise half-width 0.0509
Cl pressure equivalent at largest R: 0.376 mTorr
R | true Y | measured Y | measured excess | 1/excess
    1   0.3182   0.2803   0.0803  12.4477
    2   0.4167   0.4166   0.2166   4.6170
    4   0.5714   0.5818   0.3818   2.6194
    8   0.7778   0.7298   0.5298   1.8877
   16   1.0000   0.9641   0.7641   1.3087
   32   1.1905   1.2341   1.0341   0.9670
   64   1.3243   1.2806   1.0806   0.9255
  128   1.4058   1.3681   1.1681   0.8561
data set, nonlinear: Ys=1.4768, s=0.2895
data set, unweighted line: Ys=2.6494, s=0.1927
data set, nonlinear: A=1.2768, K=10.2031
reweighted line: Ys=1.4768, s=0.2895, passes=10
first-order standard errors: Ys 0.0279, s 0.0185
true excess, lowest 0.1182, highest 1.2058
overweight factor, equal errors 10837
overweight factor, equal relative errors 104.1
lowest point, std of 1/excess: exact 2.445, first order 2.106
lowest point share of Ys variance: line 95.46 %, nonlinear 1.6484 %
lowest point share of s variance: line 99.48 %, nonlinear 4.53 %
lowest point 1 sigma low, nonlinear: Ys=1.5036, s=0.2961
lowest point 1 sigma low, line: Ys=2.2267, s=0.2153
simulated experiments: 40000; 16, 50, 84 percentiles follow
nonlinear Ys: 1.4714, 1.5002, 1.5295
nonlinear s: 0.2820, 0.3003, 0.3194
line Ys: 1.2380, 1.4885, 2.5218
line s: 0.2001, 0.3002, 0.3982
line intercept: true 0.7692, mean 0.7190, std 0.2450
line slope: true 7.6923, mean 8.2478, std 2.2022
nonpositive intercepts: 0
errors ~ excess^2: s error, nonlinear/line = 6.79
largest yield loss from coverage transient 0.00111
spontaneous probability 0.001, fixed coverage: Ys=1.5615, s=0.2884
probability shifting Ys by one standard error 4.62e-04
Y0 one sigma too high: Ys=1.5120, s=0.2775
neutral flux read 10 % high: Ys=1.5000, s=0.2727
ion flux read 10 % high: Ys=1.3636, s=0.3000
ion energy drift +1 eV (threshold 20 eV): Ys shift 0.0135
finished without a failed check
```
